\section*{Recombination of a Close Frenkel Pair, Averaged over Initial Separation}

\section{The result and its assumptions}

A displaced atom leaves a vacancy and a self-interstitial a short distance apart. The pair may annihilate, or its members may separate for good. The model rests on five assumptions.

\begin{enumerate}
\item The separation vector performs isotropic diffusion in three dimensions, without drift, with constant coefficient $D>0$. For independently moving defects, $D$ is the sum of their two diffusion coefficients.
\item When the separation $r$ first reaches the effective radius $R$, the pair enters a contact state $C$.
\item From $C$ the pair annihilates at rate $k_a$ or dissociates at total rate $k_d$. Both rates are positive and constant, and $C$ keeps no memory of earlier visits.
\item Dissociation places the pair at separation $b>R$, from where it diffuses again.
\item There are no other sinks, and time is unlimited. Pairs created with $r\le R$ start in $C$.
\end{enumerate}

\paragraph{Theorem.} The probability that a pair created at separation $r$ eventually recombines is
\begin{equation}
p(r)=P_C\,h(r),\qquad h(r)=\min\left(1,\frac Rr\right),
\label{eq:p}
\end{equation}
where
\begin{equation}
P_C=\frac{k_a}{k_a+k_{\rm esc}},\qquad
k_{\rm esc}=k_d\left(1-\frac Rb\right).
\label{eq:pc}
\end{equation}
If each Cartesian component of the initial separation vector is an independent Gaussian variable with mean zero and standard deviation $s$, the average is
\begin{equation}
\langle p\rangle=P_C\,\mathrm{erf}\left(\frac{R}{\sqrt2\,s}\right).
\label{eq:avg}
\end{equation}

The rate competing with annihilation is $k_{\rm esc}$, the rate of final escape. It is smaller than $k_d$ because a dissociated pair can return.

\section{Reaching contact}

\paragraph{Lemma 1.} A pair at $r>R$ ever reaches $R$ with probability $R/r$.

\emph{Proof.} Let $h_L(r)$ be the probability of reaching $R$ before a larger radius $L$. During a short time $\delta t$ the separation vector changes by $\boldsymbol\delta$, with $\langle\delta_i\rangle=0$ and $\langle\delta_i\delta_j\rangle=2D\,\delta t$ for $i=j$, zero otherwise. The chance of success now equals its mean after the step:
\begin{equation}
h_L(\mathbf r)=\langle h_L(\mathbf r+\boldsymbol\delta)\rangle
=h_L(\mathbf r)+D\,\delta t\,\nabla^2h_L+o(\delta t).
\end{equation}
The factor $1/2$ of the Taylor expansion has cancelled the 2 in the variance. Subtracting $h_L$, dividing by $\delta t$ and letting $\delta t\to0$ gives $D\nabla^2h_L=0$. For a radial function,
\begin{equation}
\frac{D}{r^2}\frac{d}{dr}\left(r^2\frac{dh_L}{dr}\right)=0
\quad\Rightarrow\quad h_L=A+\frac Br .
\end{equation}
The conditions $h_L(R)=1$ and $h_L(L)=0$ give $A=-B/L$ and $B(1/R-1/L)=1$, so
\begin{equation}
h_L(r)=\frac{1/r-1/L}{1/R-1/L}.
\label{eq:hl}
\end{equation}
As $L$ grows, the event ``$R$ is reached before $L$'' expands to the event ``$R$ is ever reached''. The limit $L\to\infty$ of (\ref{eq:hl}) is therefore the required probability, $R/r$. $\square$

The diffusion coefficient has dropped out: with unlimited time it sets how long the search lasts, not how it ends. The slow decay as $1/r$ means that a pair at $10R$ still has one chance in ten of meeting.

\section{Competition in the contact state}

\paragraph{Lemma 2.} A pair in $C$ eventually recombines with the probability $P_C$ of (\ref{eq:pc}). Its mean total time in $C$, over all visits and all outcomes, is $1/(k_a+k_{\rm esc})$.

\emph{Proof.} The pair remains in $C$ for time $t$ with probability $e^{-(k_a+k_d)t}$. A visit therefore ends in annihilation with probability
\begin{equation}
\int_0^\infty k_a e^{-(k_a+k_d)t}\,dt=\frac{k_a}{k_a+k_d},
\end{equation}
and in dissociation with probability $k_d/(k_a+k_d)$. After dissociation the pair returns with probability $q=R/b$, by Lemma 1, and then faces the same prospects as before. Hence
\begin{equation}
P_C=\frac{k_a}{k_a+k_d}+\frac{k_d}{k_a+k_d}\,q\,P_C .
\end{equation}
Multiplication by $k_a+k_d$ and collection of the terms in $P_C$ give
\begin{equation}
P_C\left[k_a+k_d(1-q)\right]=k_a ,
\end{equation}
which is (\ref{eq:pc}).

For the time, let $\beta=k_dq/(k_a+k_d)$ be the chance that one visit is followed by another. Visit number $n$ occurs with probability $\beta^{n-1}$ and lasts $1/(k_a+k_d)$ on average. The mean total is
\begin{equation}
\frac{1}{k_a+k_d}\sum_{n=1}^{\infty}\beta^{n-1}
=\frac{1}{(k_a+k_d)(1-\beta)}
=\frac{1}{k_a+k_d(1-q)}. \qquad\square
\end{equation}

Two limits show the competition. If $k_a\gg k_{\rm esc}$, then $P_C\to1$ and the outcome is decided by the search for contact. If $k_a\ll k_{\rm esc}$, then $P_C\simeq k_a/k_{\rm esc}$ and most contacts end in separation. If $b$ varies from one dissociation to the next, $q$ becomes the mean of $R/b$, so $1/b$ is to be averaged, not $b$.

\emph{Proof of (\ref{eq:p}).} A pair starting at $r>R$ must first reach contact, with probability $R/r$. Diffusion and the contact state keep no memory, so the later history is that of a pair starting in $C$. The probabilities multiply. For $r\le R$ the pair starts in $C$, and $h=1$. $\square$

\section{Average over initial separations}

Let $f(r)\,dr$ be the probability of an initial separation between $r$ and $r+dr$. Since $P_C$ does not depend on $r$,
\begin{equation}
\langle p\rangle=P_C\langle h\rangle,\qquad
\langle h\rangle=\int_0^R f\,dr+R\int_R^\infty\frac{f}{r}\,dr .
\label{eq:split}
\end{equation}

\emph{Proof of (\ref{eq:avg}).} The three-dimensional Gaussian density times the shell area $4\pi r^2$ is
\begin{equation}
f(r)=\sqrt{\frac2\pi}\,\frac{r^2}{s^3}\,e^{-r^2/2s^2}.
\end{equation}
Put $u=r/s$ and $a=R/s$. Because $ue^{-u^2/2}\,du=-d(e^{-u^2/2})$, integration by parts gives
\begin{align}
\int_0^R f\,dr
&=\sqrt{\frac2\pi}\int_0^a u^2e^{-u^2/2}\,du\nonumber\\
&=\sqrt{\frac2\pi}\left[-ae^{-a^2/2}+\int_0^a e^{-u^2/2}\,du\right]\nonumber\\
&=\mathrm{erf}\left(\frac a{\sqrt2}\right)-\sqrt{\frac2\pi}\,a e^{-a^2/2}.
\end{align}
The last line uses $\int_0^ae^{-u^2/2}du=\sqrt{\pi/2}\,\mathrm{erf}(a/\sqrt2)$. The outer part is
\begin{equation}
R\int_R^\infty\frac fr\,dr
=\sqrt{\frac2\pi}\,a\int_a^\infty ue^{-u^2/2}\,du
=\sqrt{\frac2\pi}\,ae^{-a^2/2}.
\end{equation}
It cancels the negative term, leaving $\langle h\rangle=\mathrm{erf}(a/\sqrt2)$. $\square$

\paragraph{Remark: an electrostatic reading.} Since $h=R/\max(r,R)$, the average $\langle h\rangle$ is $R$ times $\int f(r)/\max(r,R)\,dr$. By the shell theorem this integral is the potential, at distance $R$ from the centre, of a spherical cloud of unit charge with $4\pi\epsilon_0=1$. Averaging over any spherical distribution is thus a potential problem.

\paragraph{Remark: limits.} For $R\ll s$, expansion of the error function gives
\begin{equation}
\langle h\rangle=\sqrt{\frac2\pi}\,\frac Rs
\left(1-\frac{R^2}{6s^2}+\cdots\right).
\end{equation}
Doubling the spread then halves the recombination probability. For $R\gg s$ nearly all pairs start in contact and $\langle p\rangle\to P_C$.

\paragraph{Remark: another cloud.} Let the volume density be proportional to $e^{-r/\lambda}$, so that $f=r^2e^{-r/\lambda}/(2\lambda^3)$. With $x=R/\lambda$, the two parts of (\ref{eq:split}) are
\begin{align}
\frac12\int_0^x v^2e^{-v}\,dv&=1-e^{-x}\left(1+x+\frac{x^2}{2}\right),\\
\frac x2\int_x^\infty ve^{-v}\,dv&=\frac x2(1+x)e^{-x}.
\end{align}
Their sum is
\begin{equation}
\langle h\rangle=1-e^{-x}\left(1+\frac x2\right).
\label{eq:exp}
\end{equation}
The mean square separation is $12\lambda^2$, against $3s^2$ for the Gaussian. Equal rms separations require $\lambda=s/2$.

\section{Extension to an interacting pair}

A central potential energy $U(r)$, vanishing at large $r$, adds the drift velocity $-D\,U'(r)/k_BT$. The equation of Lemma 1 becomes
\begin{equation}
h''+\frac2r h'-\frac{U'}{k_BT}h'=0
\quad\Leftrightarrow\quad
\left(r^2e^{-U/k_BT}h'\right)'=0 .
\end{equation}
Hence $h'$ is proportional to $-e^{U/k_BT}/r^2$. With $h(R)=1$ and $h(\infty)=0$,
\begin{equation}
h(r)=\frac{\int_r^\infty e^{U/k_BT}\rho^{-2}\,d\rho}
{\int_R^\infty e^{U/k_BT}\rho^{-2}\,d\rho}\qquad(r\ge R).
\end{equation}
The return probability is now $q=h(b)$, so $k_{\rm esc}=k_d[1-h(b)]$. For opposite unit charges $U/k_BT=-r_c/r$, where $r_c=e^2/(4\pi\epsilon_0\epsilon_rk_BT)$ is the Onsager radius. The substitution $y=1/\rho$ gives
\begin{equation}
h(r)=\frac{1-e^{-r_c/r}}{1-e^{-r_c/R}},
\label{eq:ons}
\end{equation}
which tends to $R/r$ as $r_c\to0$. Like charges reverse the sign of $r_c$.

These formulas were tested against a radial master equation with an explicit contact state, for $R=0.3$ nm, $b=0.5$ nm, $k_d/k_a=4$ and an absorbing sphere at 4 nm, which replaces the upper limit $\infty$ in both integrals for $h$. For no interaction and for both signs of the Coulomb interaction, recombination probabilities agreed within 0.001, also when $D$ was raised fiftyfold.

\section{Example: a carbon pair in 3C-SiC}

Take $T=800$ K, a temperature in the range of hot implantation. The inputs are rough, rounded model values: annihilation barrier 0.9 eV, dissociation barrier 0.8 eV, common prefactor $10^{13}$ s$^{-1}$, $R=0.3$ nm, $b=0.5$ nm and $s=0.5$ nm. With $k_BT=0.0689$ eV, kept unrounded in the calculation,
\begin{align}
k_a&=10^{13}e^{-0.9\,\mathrm{eV}/k_BT}\ \mathrm{s^{-1}}\simeq2.14\times10^7\ \mathrm{s^{-1}},\\
k_d&=10^{13}e^{-0.8\,\mathrm{eV}/k_BT}\ \mathrm{s^{-1}}\simeq9.12\times10^7\ \mathrm{s^{-1}},\\
k_{\rm esc}&=(1-0.6)\,k_d\simeq3.65\times10^7\ \mathrm{s^{-1}}.
\end{align}
Therefore
\begin{equation}
P_C=\frac{2.14}{2.14+3.65}\simeq0.37 .
\end{equation}
Ignoring returns would give 0.19, about half as much. The mean total time in contact is 17 ns.

The Gaussian average is $\langle h\rangle=\mathrm{erf}(0.4243)=0.4515$, of which 0.0516 comes from pairs created inside $R$ and 0.3999 from pairs that diffuse into contact. Thus
\begin{equation}
\langle p\rangle=0.3695\times0.4515\simeq0.167 .
\end{equation}
About one pair in six recombines with its own partner. A simulation of 200\,000 complete pair histories gave $0.1658\pm0.0008$, a little over one standard error from 0.1668.

At the mean separation, 0.798 nm, $p=0.139$, which is 17\% below the average. Close pairs raise the mean of $R/r$ to 0.479, above $R/\langle r\rangle=0.376$; capping $h$ at 1 inside $R$ lowers 0.479 to 0.451. The exponential cloud of equal rms separation has more close pairs and gives $\langle p\rangle=0.191$. The treatment of pairs born inside $R$ also matters: if they annihilated at once, the average would rise by $(1-0.37)\times0.052\simeq0.03$.

The temperature dependence follows from
\begin{equation}
\frac{k_{\rm esc}}{k_a}=\left(1-\frac Rb\right)e^{(E_a-E_d)/k_BT},
\end{equation}
where $E_a$ and $E_d$ are the two barriers. Here $E_a>E_d$, so heating favours annihilation: $\langle p\rangle$ is 0.022 at 300 K, 0.167 at 800 K and 0.220 at 1200 K, with $s$ held fixed. At 300 K the mean contact time is 6.5 s, and the final probability takes much longer still to build up, because the diffusive search and the returns add their own time and the remaining deficit falls only about as $t^{-1/2}$. If the total hop rate equals $k_d$ and the hop length is 0.308 nm, so that $D\simeq0.006$ nm$^2$\,s$^{-1}$, the recombined fraction is 13\% of its final value after 6.5 s, 50\% after 65 s and 94\% after 6500 s.

\section{What the real material changes}

The cubic symmetry of 3C-SiC supports isotropic diffusion. In the hexagonal 4H polytype diffusion may be anisotropic; that effect is not sized here. Ion implantation also produces cascades instead of isolated pairs, and the barriers depend on configuration and charge state. The example therefore illustrates a regime and does not predict a measured yield.

Among the assumptions whose effect is estimated here, neutrality matters most. For $\epsilon_r=10$ the Onsager radius at 800 K is 2.1 nm, well beyond $R$ and $b$. For opposite unit charges, (\ref{eq:ons}) gives $h(b)\simeq0.986$, so few dissociated pairs escape, and $\langle p\rangle$ rises from 0.167 to 0.86. For like charges it falls to 0.019. Both comparisons hold $k_a$ and $k_d$ fixed, although charge would change them too. They also use the bulk permittivity down to 0.3 nm, less than a lattice constant, where it is only a rough guide. At $10^{17}$ carriers per cm$^3$ the Debye length is 19.5 nm, so neglecting screening over these distances is reasonable; heavier doping shortens it.

The other estimates also hold the unmentioned inputs fixed:
\begin{itemize}
\item Changing the annihilation barrier by $-0.1$ or $+0.1$ eV gives 0.32 or 0.055.
\item An attraction of 0.1 eV at $R$, equal in all directions and decaying as $1/r^3$, gives 0.27. This shows the sensitivity to a short-range well; it does not size the elastic interaction, which depends on direction and whose attractive and repulsive parts can largely cancel.
\item An absorbing sphere at 6.2 nm, which encloses the volume per defect at $10^{18}$ cm$^{-3}$, gives 0.152. This overstates the effect of separate defects with capture radii near $R$, because a diffusing defect can pass between them.
\item A nearest-neighbour walk on the carbon sublattice, with the vacancy site and its 12 neighbours as contact region, gives 0.167. Its effective radius is 0.302 nm, which supports the rounded $R$. The agreement with 0.167 is partly a cancellation: the average contact probability is 0.461 instead of 0.451, but the escape factor $1-q$ is 0.414 instead of 0.400.
\end{itemize}

The meaning of $k_d$ needs care. From a neighbour site of the vacancy, 7 of the 12 hops leave the contact region. If the stated $k_d$ counted all 12 hops, the useful rate would be $7k_d/12$ and $\langle p\rangle=0.226$. If instead each of the 7 exits had the full rate $k_d$, then
\begin{equation}
\langle p\rangle=\frac{0.4515}{1+7\times3.65/2.14}\simeq0.035 .
\end{equation}
Charge state, barrier difference and the counting of exits thus matter far more in this example than the replacement of the lattice by a continuum.

\section*{Values computed for the example and the checks}
\begin{verbatim}
temperature 800 K, kT 0.0689 eV
annihilation barrier 0.90 eV
dissociation barrier 0.80 eV
rate prefactor 1.0e+13 1/s
R 0.30 nm, b 0.50 nm, s 0.50 nm
k_a 2.139e+07 1/s
k_d 9.125e+07 1/s
return probability R/b 0.600
k_esc 3.650e+07 1/s
P_C 0.3695
k_a/(k_a+k_d), returns ignored 0.1899
mean total contact time 17.27 ns
p at r = 0.5 nm: 0.2217
p at r = 0.8 nm: 0.1386
p at r = 1.5 nm: 0.0739
mean separation 0.798 nm
rms separation 0.866 nm
fraction created inside R 0.0516
outer part of average contact probability 0.3999
average contact probability, Gaussian 0.4515
its small-R/s estimate 0.4787
average contact probability, exponential 0.5181
average recombination probability 0.1668
same, exponential cloud 0.1914
p at the mean separation 0.1389
simulated average 0.1658 +- 0.0008
300 K: P_C 0.0496, average 0.0224, contact time 6.53e+00 s
800 K: P_C 0.3695, average 0.1668, contact time 1.73e-08 s
1200 K: P_C 0.4873, average 0.2200, contact time 2.94e-10 s
Neglected or uncertain effects: average recombination probability
Onsager radius 2.089 nm (permittivity 10)
Debye length 19.5 nm at 1e+17 cm^-3
opposite unit charges 0.8646
like unit charges 1.94e-02
elastic well 0.1 eV at R, 1/r^3: 0.2659
sink sphere 6.20 nm at 1e+18 cm^-3: 0.1517
lattice constant 0.436 nm, hop 0.308 nm
lattice effective radius 0.302 nm
lattice escape factor 0.414 (continuum 0.400)
lattice average contact probability 0.4608
lattice average recombination 0.1665
k_d times 1 exits: 0.2263
annihilation barrier -0.1 eV: 0.3225
annihilation barrier +0.1 eV: 0.0545
\end{verbatim}
